# Capture and Emission Times from Noisy Telegraph Current by Baum–Welch Fitting: a numerical check

```python
"""Two-state hidden Markov fit (Baum-Welch) of random-telegraph current.
Result under test: the fit recovers capture time tau_c and emission time tau_e
of a trap from noisy samples, where midpoint thresholding gives times that are
far too short; at large step/noise ratio both methods agree.
State 0: trap empty, level m0. State 1: trap filled, lower level m1.
a, b: probabilities per sample of 0->1 and 1->0. sigma: Gaussian noise width.
Currents are in pA relative to the empty-trap level, times in ms.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, logm
from scipy.ndimage import median_filter
from scipy.stats import norm


def exit_probs(tau_c, tau_e, dt):
    K = 1 / tau_c + 1 / tau_e
    m = -np.expm1(-K * dt)
    return m / (K * tau_c), m / (K * tau_e)


def times_from_probs(a, b, dt):
    assert np.all(a + b < 1), "chain has no continuous-time counterpart"
    K = -np.log1p(-(a + b)) / dt
    return (a + b) / (a * K), (a + b) / (b * K)


def forward(y, a, b, m0, m1, sigma):
    """Filtered and predicted filled probabilities and log-likelihood;
    time runs along axis 0, independent fits along axis 1."""
    ratio = np.exp((m1 - m0) / sigma**2 * (y - (m0 + m1) / 2))
    g = np.empty_like(ratio)
    q = np.full(ratio.shape[1], 0.5)
    lam = 1 - a - b
    for n in range(len(ratio)):
        w = q * ratio[n]
        f = w / (w + (1 - q))
        g[n] = f
        q = a + lam * f
    p = np.empty_like(g)
    p[0] = 0.5
    p[1:] = a + lam * g[:-1]
    loglik = (np.log1p(p * (ratio - 1)).sum(0)
              - ((y - m0)**2).sum(0) / (2 * sigma**2)
              - len(y) * np.log(sigma * np.sqrt(2 * np.pi)))
    return g, p, loglik


def smooth(g, p, b):
    """Posterior filled probability and expected numbers of transitions."""
    u = g[:-1] * (1 - b) / p[1:]
    v = g[:-1] * b / (1 - p[1:])
    slope = u - v
    post = np.empty_like(g)
    post[-1] = g[-1]
    for n in range(len(g) - 2, -1, -1):
        post[n] = v[n] + slope[n] * post[n + 1]
    n10 = (v * (1 - post[1:])).sum(0)
    n01 = post[1:].sum(0) - (u * post[1:]).sum(0)
    return post, n01, n10


def baum_welch(y, start, watched, max_iter=100, tol=1e-7):
    """Iterate until the watched columns gain less than tol in log-likelihood."""
    a, b, m0, m1, sigma = [np.array(x, float) for x in start]
    N = len(y)
    sum_y, sum_yy = y.sum(0), (y**2).sum(0)
    history = []
    for _ in range(max_iter):
        g, p, loglik = forward(y, a, b, m0, m1, sigma)
        history.append(loglik)
        if len(history) > 1:
            if np.max(np.abs(history[-1] - history[-2])[watched]) < tol:
                break
        post, n01, n10 = smooth(g, p, b)
        filled = post[:-1].sum(0)
        # the floor only keeps drifting records away from division by zero
        a = np.clip(n01 / (N - 1 - filled), 1e-6, 1 - 1e-6)
        b = np.clip(n10 / filled, 1e-6, 1 - 1e-6)
        w1 = post.sum(0)
        s1 = np.einsum('ij,ij->j', post, y)
        m1 = s1 / w1
        m0 = (sum_y - s1) / (N - w1)
        sigma = np.sqrt((sum_yy - w1 * m1**2 - (N - w1) * m0**2) / N)
    return (a, b, m0, m1, sigma), np.array(history)


def path_counts(s):
    """Numbers of empty and filled samples and of the exits from each."""
    return ((~s[:-1]).sum(0), s[:-1].sum(0),
            (~s[:-1] & s[1:]).sum(0), (s[:-1] & ~s[1:]).sum(0))


# ---------- device and trap (idealised quiet a-InGaZnO transistor, lone trap) ----------
mobility, length, width, t_ox = 10e-4, 1e-6, 1e-6, 100e-9   # SI
eps_r, V_over, V_drain, T = 3.9, 1.0, 0.1, 300.0
C_ox = eps_r * const.epsilon_0 / t_ox
current = mobility * C_ox * width / length * (V_over - V_drain / 2) * V_drain
gate_step = const.e / (C_ox * width * length)       # V per trapped electron
step = mobility * C_ox * width / length * V_drain * gate_step * 1e12   # pA
tau_c, tau_e, dt = 40.0, 20.0, 1.0                  # ms
N, R, sub = 4000, 24, 10                            # samples, records, substeps
a_true, b_true = exit_probs(tau_c, tau_e, dt)

# ---------- sampled chain against matrix exponential and logarithm ----------
generator = np.array([[-1 / tau_c, 1 / tau_c], [1 / tau_e, -1 / tau_e]])
P = expm(generator * dt)
assert np.allclose([P[0, 1], P[1, 0]], [a_true, b_true], rtol=1e-10)
G = np.real(logm(np.array([[0.7, 0.3], [0.2, 0.8]]))) / dt
assert np.allclose(times_from_probs(0.3, 0.2, dt), [1 / G[0, 1], 1 / G[1, 0]])

# ---------- filter and smoother against the sum over all hidden paths -------
rng = np.random.default_rng(20)
y8 = rng.normal(-0.5, 1.0, 8)
A = np.array([[0.75, 0.25], [0.4, 0.6]])
levels8, sig8 = np.array([0.1, -1.2]), 0.7
total, post8, c01, c10 = 0.0, np.zeros(8), 0.0, 0.0
for path in itertools.product((0, 1), repeat=8):
    s = np.array(path)
    wgt = 0.5 * np.prod(A[s[:-1], s[1:]]) * np.prod(norm.pdf(y8, levels8[s], sig8))
    total += wgt
    post8 += wgt * s
    c01 += wgt * np.sum((s[:-1] == 0) & (s[1:] == 1))
    c10 += wgt * np.sum((s[:-1] == 1) & (s[1:] == 0))
g8, p8, l8 = forward(y8[:, None], 0.25, 0.4, levels8[0], levels8[1], sig8)
q8, e01, e10 = smooth(g8, p8, 0.4)
brute_diff = max(abs(l8[0] - np.log(total)), np.max(np.abs(q8[:, 0] - post8 / total)),
                 abs(e01[0] - c01 / total), abs(e10[0] - c10 / total))
assert brute_diff < 1e-11

# ---------- simulated records on a finer time grid ----------
P_fine = expm(generator * dt / sub)
state = rng.random(R) < tau_e / (tau_c + tau_e)
draws = rng.random((N * sub, R))
fine = np.empty((N * sub, R), bool)
for n in range(N * sub):
    state = state ^ (draws[n] < np.where(state, P_fine[1, 0], P_fine[0, 1]))
    fine[n] = state
fine = fine.reshape(N, sub, R)
hidden, averaged = fine[:, -1], fine.mean(axis=1)
del draws

white = rng.standard_normal((N, R))
freq = np.arange(N // 2 + 1)
gain = np.zeros(N // 2 + 1)
gain[1:] = freq[1:]**-0.5
gain /= np.sqrt((2 * np.sum(gain[1:-1]**2) + gain[-1]**2) / N)
pink = np.fft.irfft(np.fft.rfft(rng.standard_normal((N, R)), axis=0)
                    * gain[:, None], n=N, axis=0)

ratios = (2.0, 3.0, 8.0)
records = {r: -step * hidden + step / r * white for r in ratios}
ramp = np.linspace(-0.5, 0.5, N)[:, None]
drift_steps = 2.0
drifting = records[2.0] - drift_steps * step * ramp
line = ramp * (ramp * drifting).sum(0) / (ramp**2).sum()
mixed = -step * hidden + step / 2 * np.sqrt(0.5) * (white + pink)
cases = [records[2.0], records[3.0], records[8.0], records[2.0],
         -step * averaged + step / 2 * white, drifting - line, drifting, mixed]
names = ['ratio 2', 'ratio 3', 'ratio 8', 'ratio 2, true start',
         'ratio 2, averaged samples', 'ratio 2, drift, line removed',
         'ratio 2, drift left in', 'ratio 2, half 1/f noise']
Y = np.ascontiguousarray(np.concatenate(cases, axis=1))

# ---------- Baum-Welch on all records ----------
mean, sd = Y.mean(0), Y.std(0)
start = [np.full(Y.shape[1], 0.1), np.full(Y.shape[1], 0.1),
         mean + sd, mean - sd, sd.copy()]
known = slice(3 * R, 4 * R)        # same data, started at the true parameters
for arr, val in zip(start, (a_true, b_true, 0.0, -step, step / 2)):
    arr[known] = val
fit, history = baum_welch(Y, start, slice(0, 4 * R))
gains = np.diff(history, axis=0)
assert gains.min() > -1e-6         # rounding of sums of size 1e4
last_gain = np.abs(gains[-1, :4 * R]).max()
assert last_gain < 1e-4
tc_fit, te_fit = times_from_probs(fit[0], fit[1], dt)


def log_errors(tc, te):
    return np.array([np.log(tc / tau_c), np.log(te / tau_e)])


def rms(x):
    return np.sqrt(np.mean(x**2))


err = {name: log_errors(tc_fit[i * R:(i + 1) * R], te_fit[i * R:(i + 1) * R])
       for i, name in enumerate(names)}
start_diff = np.abs(err['ratio 2'] - err['ratio 2, true start']).max()
assert start_diff < 2e-3
for name in names[:3]:
    assert np.all(np.abs(err[name].mean(axis=1)) < 0.15)   # over 3 std. errors

# ---------- limit set by the number of cycles ----------
n0, n1, k01, k10 = path_counts(hidden)
err_path = log_errors(*times_from_probs(k01 / n0, k10 / n1, dt))
cycles = N * dt / (tau_c + tau_e)
assert 1 / 1.5 < rms(err_path) * np.sqrt(cycles) < 1.5
assert rms(err['ratio 2']) < 2 * rms(err_path)

# ---------- thresholding at the true midpoint ----------
pi0, pi1 = tau_c / (tau_c + tau_e), tau_e / (tau_c + tau_e)
threshold = {}
for r in ratios:
    eps = norm.sf(r / 2)
    J = (pi0 * (a_true * (1 - eps)**2 + (1 - a_true) * eps * (1 - eps))
         + pi1 * (b_true * eps**2 + (1 - b_true) * eps * (1 - eps)))
    seen0 = pi0 * (1 - eps) + pi1 * eps
    predicted = np.array([dt * seen0 / J, dt * (1 - seen0) / J])
    n0, n1, k01, k10 = path_counts(records[r] < -step / 2)
    pooled = np.array([dt * n0.sum() / k01.sum(), dt * n1.sum() / k10.sum()])
    assert np.all(np.abs(pooled / predicted - 1) < 0.10)   # sampling scatter
    e_thr = log_errors(dt * n0 / k01, dt * n1 / k10)
    threshold[r] = (eps, predicted, pooled, rms(e_thr))
    if r < 5:
        assert rms(err['ratio %g' % r]) < rms(e_thr) / 3
    else:
        e_corr = log_errors(*times_from_probs(k01 / n0, k10 / n1, dt))
        agree = rms(e_corr - err['ratio 8'])
        assert agree < 0.03

windows = {}
for w in (5, 9, 15):
    n0, n1, k01, k10 = path_counts(
        median_filter(records[2.0], size=(w, 1)) < -step / 2)
    e = log_errors(dt * n0 / k01, dt * n1 / k10)
    windows[w] = (tau_c * np.exp(e[0].mean()), tau_e * np.exp(e[1].mean()), rms(e))
assert windows[15][0] > 1.3 * windows[5][0]
assert rms(err['ratio 2']) < windows[5][2]

# ---------- stationarity and error bars for the first record ----------
one = [x[0] for x in fit]
theta = np.array([np.log(tc_fit[0]), np.log(te_fit[0]),
                  one[2] / one[4], one[3] / one[4], np.log(one[4])])
h = 1e-3
unit = np.eye(5) * h
points = [theta + s * unit[i] for i in range(5) for s in (1, -1)]
points += [theta + s * unit[i] + t * unit[j] for i in range(5) for j in range(5)
           for s, t in ((1, 1), (1, -1), (-1, 1), (-1, -1))]
q = np.array(points).T
aa, bb = exit_probs(np.exp(q[0]), np.exp(q[1]), dt)
L = forward(Y[:, :1], aa, bb, q[2] * one[4], q[3] * one[4], np.exp(q[4]))[2]
gradient = (L[0:10:2] - L[1:10:2]) / (2 * h)
F = L[10:].reshape(5, 5, 4)
hessian = (F[..., 0] - F[..., 1] - F[..., 2] + F[..., 3]) / (4 * h * h)
covariance = np.linalg.inv(-(hessian + hessian.T) / 2)
assert np.all(np.linalg.eigvalsh(covariance) > 0)          # a true maximum
std_err = np.sqrt(np.diag(covariance))
newton = np.abs(covariance @ gradient / std_err).max()
assert newton < 0.02
assert 0.55 < rms(std_err[:2]) / rms(err['ratio 2']) < 1.8

# ---------- neglected effects ----------
clean = rms(err['ratio 2'])
assert rms(err['ratio 2, drift, line removed']) < 1.5 * clean
assert rms(err['ratio 2, drift left in']) > rms(err['ratio 2, drift, line removed'])
thermal = np.sqrt(4 * const.k * T * current / V_drain / (2 * dt * 1e-3)) * 1e12
E_act = 0.3
per_kelvin = E_act * const.e / (const.k * T**2)

# ---------- output ----------
print(f"channel {width*1e6:.0f} um x {length*1e6:.0f} um, oxide {t_ox*1e9:.0f} nm, "
      f"eps_r {eps_r}, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"overdrive {V_over:.1f} V, drain {V_drain:.1f} V, temperature {T:.0f} K")
print(f"gate capacitance {C_ox*1e5:.2f} nF/cm2, drain current {current*1e9:.2f} nA")
print(f"one electron: gate shift {gate_step*1e3:.3f} mV, current step {step:.2f} pA")
print(f"true tau_c {tau_c:.0f} ms, tau_e {tau_e:.0f} ms, sampling {dt:.0f} ms")
print(f"samples per record {N}, records {R}, expected cycles {cycles:.1f}")
print(f"exit probabilities per sample: a {a_true:.5f}, b {b_true:.5f}")
print(f"largest difference from sum over all 256 paths {brute_diff:.1e}")
print(f"iterations {len(history)}, smallest gain of log-likelihood {gains.min():.1e}")
print(f"last gain {last_gain:.1e}, largest ln-time change with true start {start_diff:.1e}")
print("Baum-Welch: geometric means of tau_c, tau_e (ms); rms error of ln(time)")
for name in names:
    e = err[name]
    print(f"  {name}: {tau_c*np.exp(e[0].mean()):.2f}, "
          f"{tau_e*np.exp(e[1].mean()):.2f}; {rms(e):.3f}")
print(f"hidden path known: rms error {rms(err_path):.3f}, "
      f"1/sqrt(cycles) {1/np.sqrt(cycles):.3f}")
print("threshold: misreading prob.; predicted tau_c, tau_e; simulated (ms); rms ln error")
for r in ratios:
    e, pr, po, x = threshold[r]
    print(f"  ratio {r:.0f}: {e:.3g}; {pr[0]:.2f}, {pr[1]:.2f}; "
          f"{po[0]:.2f}, {po[1]:.2f}; {x:.3f}")
print(f"ratio 8, sampling-corrected threshold minus Baum-Welch: rms ln {agree:.4f}")
print("ratio 2, median filter then threshold: tau_c, tau_e (ms); rms ln error")
for w, (c, e, x) in windows.items():
    print(f"  window {w} samples: {c:.2f}, {e:.2f}; {x:.3f}")
print(f"first record, ratio 2: tau_c {tc_fit[0]:.2f} ms, tau_e {te_fit[0]:.2f} ms")
print(f"  standard errors of ln tau_c {std_err[0]:.3f}, ln tau_e {std_err[1]:.3f}")
print(f"  levels {one[2]:.2f} and {one[3]:.2f} pA, noise {one[4]:.2f} pA "
      f"(true 0, {-step:.2f}, {step/2:.2f})")
print(f"  Newton step left at the fit {newton:.1e} standard errors")
print(f"drift tested: {drift_steps:.0f} steps = {drift_steps*gate_step*1e3:.2f} mV "
      f"of gate voltage in {N*dt/1000:.0f} s")
print(f"samples containing a transition, about {200*dt/(tau_c+tau_e):.1f} percent")
print(f"thermal channel noise {thermal:.2f} pA in {500/dt:.0f} Hz")
print(f"activation energy {E_act} eV: times change {100*per_kelvin:.2f} percent per K")
print("done: every assertion held")
```

Running it gives:

```
channel 1 um x 1 um, oxide 100 nm, eps_r 3.9, mobility 10 cm2/Vs
overdrive 1.0 V, drain 0.1 V, temperature 300 K
gate capacitance 34.53 nF/cm2, drain current 32.80 nA
one electron: gate shift 0.464 mV, current step 16.02 pA
true tau_c 40 ms, tau_e 20 ms, sampling 1 ms
samples per record 4000, records 24, expected cycles 66.7
exit probabilities per sample: a 0.02409, b 0.04817
largest difference from sum over all 256 paths 1.8e-15
iterations 17, smallest gain of log-likelihood -3.6e-09
last gain 9.1e-08, largest ln-time change with true start 2.7e-05
Baum-Welch: geometric means of tau_c, tau_e (ms); rms error of ln(time)
  ratio 2: 40.25, 20.08; 0.129
  ratio 3: 40.51, 20.24; 0.118
  ratio 8: 40.84, 20.40; 0.119
  ratio 2, true start: 40.25, 20.08; 0.129
  ratio 2, averaged samples: 40.94, 20.48; 0.131
  ratio 2, drift, line removed: 40.17, 20.06; 0.129
  ratio 2, drift left in: 61.89, 62.87; 0.887
  ratio 2, half 1/f noise: 32.78, 18.47; 0.203
hidden path known: rms error 0.119, 1/sqrt(cycles) 0.122
threshold: misreading prob.; predicted tau_c, tau_e; simulated (ms); rms ln error
  ratio 2: 0.159; 4.35, 2.74; 4.34, 2.73; 2.111
  ratio 3: 0.0668; 8.66, 4.78; 8.65, 4.79; 1.485
  ratio 8: 3.17e-05; 41.44, 20.72; 42.17, 21.16; 0.126
ratio 8, sampling-corrected threshold minus Baum-Welch: rms ln 0.0098
ratio 2, median filter then threshold: tau_c, tau_e (ms); rms ln error
  window 5 samples: 24.56, 12.88; 0.480
  window 9 samples: 41.89, 21.01; 0.150
  window 15 samples: 56.61, 27.65; 0.363
first record, ratio 2: tau_c 55.35 ms, tau_e 24.61 ms
  standard errors of ln tau_c 0.159, ln tau_e 0.159
  levels -0.03 and -16.15 pA, noise 8.18 pA (true 0, -16.02, 8.01)
  Newton step left at the fit 2.6e-05 standard errors
drift tested: 2 steps = 0.93 mV of gate voltage in 4 s
samples containing a transition, about 3.3 percent
thermal channel noise 1.65 pA in 500 Hz
activation energy 0.3 eV: times change 3.87 percent per K
done: every assertion held
```
